**Langevin susceptibility of helium: single exponential, Hartree–Fock and configuration interaction**

The program tests $\chi=-(\mu_0N_Ae^2/6m_e)S$, where $\chi$ is the molar susceptibility, $S=\langle r_1^2+r_2^2\rangle$, and $\mu_0$, $N_A$, $e$ and $m_e$ are the magnetic constant, Avogadro constant, elementary charge and electron mass. For two electrons in $e^{-\zeta r/a_0}$, with $a_0$ the Bohr radius, it asserts that the energy computed on a radial grid is least at $\zeta=27/16$ within the grid error. It asserts that the formula agrees within 0.2 percent with susceptibilities obtained from finite-field energies, both for a one-electron model with charge 27/16 and for Hartree–Fock helium. It also asserts that $L_z$, the total orbital angular momentum along the field, gives zero on the correlated ground state within numerical tolerance, and that more than half of the $\langle r^2\rangle$ missing from the exponential lies beyond $2a_0$. The output gives $-1.669$, $-1.877$ and $-1.894$, in Gaussian units of $10^{-6}$ cm³/mol (the SI formula above gives values $4\pi$ times as large), for the exponential, Hartree–Fock and full configuration interaction in the aug-cc-pVQZ basis. The last two round to the rough measured value of $-1.9$, which is an input to the program, while the exponential falls about 12 percent short of it.

## Numerical check

```python
"""Langevin diamagnetism of the free helium atom.
Result under test: chi = -(mu0 N_A e^2 / 6 m_e) * S, S = <r1^2 + r2^2>,
which for two electrons in exp(-zeta r), zeta = 27/16, has S = 6 a0^2/zeta^2
and gives chi = -1.67e-6 cm^3/mol (Gaussian units).
Atomic units inside: r in a0, energy in hartree, field B in hbar/(e a0^2).
u(r) = r R(r) is a radial orbital normalized to one.
HF = Hartree-Fock, CI = full configuration interaction in a finite basis.
"""
import numpy as np
from scipy import constants as sc
from scipy.linalg import eigh, eigh_tridiagonal
from scipy.optimize import minimize_scalar
from pyscf import gto, scf, fci, ao2mo

a0 = sc.physical_constants["Bohr radius"][0]
hartree_J = sc.physical_constants["Hartree energy"][0]
field_unit = sc.hbar / (sc.e * a0**2)          # tesla
to_gauss = 1e6 / (4 * np.pi)                   # m^3/mol -> cm^3/mol


def chi_langevin(sum_r2):
    """Molar susceptibility in 1e-6 cm^3/mol from S in a0^2."""
    si = -sc.mu_0 * sc.N_A * sc.e**2 * sum_r2 * a0**2 / (6 * sc.m_e)
    return si * to_gauss * 1e6


def chi_from_energy(shift, field):
    """Same quantity from the definition -mu0 N_A d2E/dB2."""
    curvature = 2 * shift / field**2 * hartree_J / field_unit**2
    return -sc.mu_0 * sc.N_A * curvature * to_gauss * 1e6


# ---------- radial grid: single-exponential trial function ----------
step = 0.0025
r = step * np.arange(1, 8001)


def integral(f):
    return step * np.sum(f)


def repulsion_potential(u):
    d = u**2
    g = d / r
    inside = step * (np.cumsum(d) - d / 2)
    outside = step * (np.sum(g) - np.cumsum(g) + g / 2)
    return inside / r + outside


def exponential(zeta):
    return 2 * zeta**1.5 * r * np.exp(-zeta * r)


def energy_terms(zeta):
    u = exponential(zeta)
    slope = np.diff(np.concatenate(([0.0], u))) / step
    kinetic = integral(slope**2)               # two electrons, 1/2 each
    attraction = -4 * integral(u**2 / r)
    repulsion = integral(u**2 * repulsion_potential(u))
    return np.array([kinetic, attraction, repulsion])


zeta = 27 / 16
for z in (1.3, zeta, 2.1):
    assert np.allclose(energy_terms(z), [z**2, -4 * z, 5 * z / 8], atol=1e-3)
best = minimize_scalar(lambda z: energy_terms(z).sum(),
                       bounds=(1.0, 2.5), method="bounded",
                       options={"xatol": 1e-7})
assert abs(best.x - zeta) < 5e-4               # grid error is of order step^2
assert abs(best.fun + zeta**2) < 5e-4
u_exp = exponential(zeta)
r2_exp = 3 / zeta**2
assert abs(integral(u_exp**2 * r**2) - r2_exp) < 1e-6
assert abs(integral(u_exp**2 * r) - 1.5 / zeta) < 1e-6
chi_exp = chi_langevin(2 * r2_exp)
assert abs(chi_exp + 1.67) < 0.005

# ---------- Hartree-Fock on the radial grid ----------
potential = repulsion_potential(u_exp)
off_diagonal = np.full(len(r) - 1, -0.5 / step**2)
eps_old = 0.0
for cycle in range(40):
    eps, vec = eigh_tridiagonal(1 / step**2 - 2 / r + potential,
                                off_diagonal, select="i",
                                select_range=(0, 0))
    eps = eps[0]
    u_hf = np.abs(vec[:, 0]) / np.sqrt(step)
    potential = 0.5 * potential + 0.5 * repulsion_potential(u_hf)
    change, eps_old = abs(eps - eps_old), eps
assert change < 1e-8
r1_hf = integral(u_hf**2 * r)
r2_grid = integral(u_hf**2 * r**2)
inv_grid = integral(u_hf**2 / r)
e_grid = 2 * eps - integral(u_hf**2 * repulsion_potential(u_hf))

# far from the nucleus u ~ r^(1/kappa) exp(-kappa r): one screened charge
kappa = np.sqrt(-2 * eps)
far = np.argmin(abs(r - 10))
log_slope = np.log(u_hf[far + 1] / u_hf[far - 1]) / (2 * step)
assert abs(log_slope - (1 / (kappa * r[far]) - kappa)) < 0.005
assert kappa < zeta

outer = r > 2.0
charge_exp = integral((u_exp**2)[outer])
charge_hf = integral((u_hf**2)[outer])
missing = integral((u_hf**2 - u_exp**2) * r**2)
missing_outer = integral(((u_hf**2 - u_exp**2) * r**2)[outer])
tail_share = missing_outer / missing
assert tail_share > 0.5

# ---------- Hartree-Fock with Gaussians, and finite fields ----------
basis = [[0, [0.06 * 2.4**k, 1.0]] for k in range(16)]
basis += [[1, [0.10 * 2.5**k, 1.0]] for k in range(6)]
basis += [[2, [0.15 * 2.5**k, 1.0]] for k in range(5)]
atom = gto.M(atom="He 0 0 0", basis={"He": basis}, verbose=0)
overlap = atom.intor("int1e_ovlp")
kinetic = atom.intor("int1e_kin")
nuclear = atom.intor("int1e_nuc")              # contains charge 2
r2_matrix = atom.intor("int1e_r2")
n_ao = atom.nao
rr = atom.intor("int1e_rr").reshape(3, 3, n_ao, n_ao)
x2_plus_y2 = rr[0, 0] + rr[1, 1]
l_z = -1j * atom.intor("int1e_cg_irxp", comp=3)[2]
assert np.allclose(l_z, l_z.conj().T, atol=1e-9)
m_values = eigh(l_z, overlap, eigvals_only=True)
assert abs(m_values.max() - 2) < 1e-5 and abs(m_values.min() + 2) < 1e-5


def hf_in_field(field):
    mf = scf.RHF(atom)
    core = kinetic + nuclear + field**2 / 8 * x2_plus_y2
    mf.get_hcore = lambda *args: core
    mf.conv_tol = 1e-12
    mf.kernel()
    assert mf.converged
    return mf


field = 0.02
hf = hf_in_field(0.0)
density = hf.make_rdm1()
r2_hf = np.einsum("ij,ji", density, r2_matrix) / 2
inv_hf = -np.einsum("ij,ji", density, nuclear) / 4
chi_hf = chi_langevin(2 * r2_hf)
assert abs(r2_hf - r2_grid) < 1e-3
assert abs(inv_hf - inv_grid) < 1e-3
assert abs(hf.e_tot - e_grid) < 1e-3
assert np.linalg.norm(l_z @ hf.mo_coeff[:, 0]) < 1e-5
chi_hf_field = chi_from_energy(hf_in_field(field).e_tot - hf.e_tot, field)
assert abs(chi_hf_field / chi_hf - 1) < 2e-3   # remainder of order field^2


def one_electron_energy(b):
    h = kinetic + zeta / 2 * nuclear + b / 2 * l_z + b**2 / 8 * x2_plus_y2
    return eigh(h, overlap, eigvals_only=True)[0]


shift = 2 * (one_electron_energy(field) - one_electron_energy(0.0))
chi_exp_field = chi_from_energy(shift, field)
assert abs(chi_exp_field / chi_exp - 1) < 2e-3


# ---------- correlation: full CI in standard finite bases ----------
def correlated(basis_name):
    mol = gto.M(atom="He 0 0 0", basis=basis_name, verbose=0)
    mf = scf.RHF(mol)
    mf.conv_tol = 1e-12
    mf.kernel()
    c = mf.mo_coeff
    n = c.shape[1]
    solver = fci.direct_spin1.FCI()
    solver.conv_tol = 1e-11
    energy, ci = solver.kernel(c.T @ mf.get_hcore() @ c,
                               ao2mo.kernel(mol, c), n, (1, 1))
    r2_mo = c.T @ mol.intor("int1e_r2") @ c
    r2_ci = np.einsum("ij,ji", solver.make_rdm1(ci, n, (1, 1)), r2_mo) / 2
    ci = np.asarray(ci).reshape(n, n)
    rot = c.T @ mol.intor("int1e_cg_irxp", comp=3)[2] @ c
    assert np.linalg.norm(rot @ ci + ci @ rot.T) < 1e-3   # L_z gives zero
    assert np.linalg.norm(ci - ci.T) < 1e-3               # spin singlet
    return energy, r2_ci, r2_mo[0, 0]


e_tz, r2_tz, r2_hf_tz = correlated("aug-cc-pvtz")
e_ci, r2_ci, r2_hf_qz = correlated("aug-cc-pvqz")
chi_ci = chi_langevin(2 * r2_ci)
assert e_ci < hf.e_tot < -zeta**2
assert abs(r2_ci - r2_tz) < 0.02
assert abs(r2_ci - r2_hf_qz) < abs(r2_hf - r2_exp)

measured_rough = -1.9                          # rough size, two figures
assert round(chi_hf, 1) == measured_rough
assert round(chi_ci, 1) == measured_rough
assert round(chi_exp, 1) != measured_rough

U = "1e-6 cm^3/mol"
print(f"Langevin constant per a0^2: {chi_langevin(1.0):.4f} {U}")
print(f"effective charge 27/16: {zeta:.4f}")
print(f"charge minimizing grid energy: {best.x:.4f}")
print("--- single exponential ---")
print(f"energy: {-zeta**2:.4f} hartree")
print(f"<1/r> per electron: {zeta:.4f} 1/a0")
print(f"<r> per electron: {1.5 / zeta:.4f} a0")
print(f"<r^2> per electron: {r2_exp:.4f} a0^2")
print(f"S, both electrons: {2 * r2_exp:.4f} a0^2")
print(f"chi: {chi_exp:.3f} {U}")
print(f"chi in SI: {chi_exp / to_gauss * 1e6:.2f} 1e-12 m^3/mol")
print(f"chi from finite-field energies: {chi_exp_field:.3f} {U}")
print("--- Hartree-Fock ---")
print(f"energy: {hf.e_tot:.4f} hartree")
print(f"<1/r> per electron: {inv_hf:.4f} 1/a0")
print(f"<r> per electron: {r1_hf:.4f} a0")
print(f"<r^2> per electron: {r2_hf:.4f} a0^2")
print(f"<r^2> from radial grid: {r2_grid:.4f} a0^2")
print(f"S, both electrons: {2 * r2_hf:.4f} a0^2")
print(f"chi: {chi_hf:.3f} {U}")
print(f"chi in SI: {chi_hf / to_gauss * 1e6:.2f} 1e-12 m^3/mol")
print(f"chi from finite-field energies: {chi_hf_field:.3f} {U}")
print(f"orbital energy from radial grid: {eps:.4f} hartree")
print(f"decay constant kappa: {kappa:.3f} 1/a0")
print(f"charge matching HF <r^2>: {np.sqrt(3 / r2_hf):.3f}")
print("--- why the single exponential falls short ---")
e_gap = 100 * (1 - zeta**2 / abs(hf.e_tot))
print(f"energy shortfall against HF: {e_gap:.2f} percent")
print(f"<r^2> shortfall against HF: {100 * (1 - r2_exp / r2_hf):.1f} percent")
print(f"charge beyond 2 a0, exponential: {100 * charge_exp:.1f} percent")
print(f"charge beyond 2 a0, HF: {100 * charge_hf:.1f} percent")
print(f"missing <r^2> beyond 2 a0: {100 * tail_share:.0f} percent")
print("--- full CI, finite basis ---")
print(f"energy, aug-cc-pVQZ: {e_ci:.4f} hartree")
print(f"<r^2> per electron, aug-cc-pVTZ: {r2_tz:.4f} a0^2")
print(f"<r^2> per electron, aug-cc-pVQZ: {r2_ci:.4f} a0^2")
print(f"HF <r^2> in aug-cc-pVQZ: {r2_hf_qz:.4f} a0^2")
print(f"chi, aug-cc-pVQZ: {chi_ci:.3f} {U}")
print("--- measured, rough input ---")
print(f"chi, rough measured size: {measured_rough:.1f} {U}")
gap = 100 * (1 - chi_exp / measured_rough)
print(f"exponential falls short of it by about {gap:.0f} percent")
print("success")
```

Printed output:

```
Langevin constant per a0^2: -0.7920 1e-6 cm^3/mol
effective charge 27/16: 1.6875
charge minimizing grid energy: 1.6875
--- single exponential ---
energy: -2.8477 hartree
<1/r> per electron: 1.6875 1/a0
<r> per electron: 0.8889 a0
<r^2> per electron: 1.0535 a0^2
S, both electrons: 2.1070 a0^2
chi: -1.669 1e-6 cm^3/mol
chi in SI: -20.97 1e-12 m^3/mol
chi from finite-field energies: -1.669 1e-6 cm^3/mol
--- Hartree-Fock ---
energy: -2.8617 hartree
<1/r> per electron: 1.6873 1/a0
<r> per electron: 0.9273 a0
<r^2> per electron: 1.1849 a0^2
<r^2> from radial grid: 1.1848 a0^2
S, both electrons: 2.3697 a0^2
chi: -1.877 1e-6 cm^3/mol
chi in SI: -23.59 1e-12 m^3/mol
chi from finite-field energies: -1.877 1e-6 cm^3/mol
orbital energy from radial grid: -0.9179 hartree
decay constant kappa: 1.355 1/a0
charge matching HF <r^2>: 1.591
--- why the single exponential falls short ---
energy shortfall against HF: 0.49 percent
<r^2> shortfall against HF: 11.1 percent
charge beyond 2 a0, exponential: 3.6 percent
charge beyond 2 a0, HF: 5.2 percent
missing <r^2> beyond 2 a0: 91 percent
--- full CI, finite basis ---
energy, aug-cc-pVQZ: -2.9025 hartree
<r^2> per electron, aug-cc-pVTZ: 1.1992 a0^2
<r^2> per electron, aug-cc-pVQZ: 1.1958 a0^2
HF <r^2> in aug-cc-pVQZ: 1.1858 a0^2
chi, aug-cc-pVQZ: -1.894 1e-6 cm^3/mol
--- measured, rough input ---
chi, rough measured size: -1.9 1e-6 cm^3/mol
exponential falls short of it by about 12 percent
success
```
